**Inverse-square excitation energy in a vacancy-sized cavity**

For one electron of mass $m$ in a hard-wall cube of edge $L$, the lowest excitation energy is $\Delta E=3h^2/(8mL^2)$, where $h$ is the Planck constant. The program diagonalizes the cube in three dimensions at fixed grid spacing and asserts agreement with this formula within 2%, a threefold excited level, and an exponent within 0.03 of $-2$. It also asserts the dipole element of the transition, the vanishing dipole element of the next level, and the inverse-square law for a sphere. For walls of height $V_0$, it asserts that the levels from the wall-matching condition agree with a separate diagonalization within 0.1%. It further asserts that, for high walls, the error of replacing $L$ by $L+2\delta$, with $\delta=\hbar/\sqrt{2mV_0}$, falls nearly as $\delta^3$. The output gives 4.51 eV for hard walls at $L=0.50$ nm and a grid exponent of $-1.978$ between 0.40 and 0.60 nm. The finite-wall potential is separable, a sum of one identical well along each axis, so its walls are higher than $V_0$ beyond the edges and corners of the cube. With $V_0=10$ eV this potential gives an energy of 2.79 eV at 0.50 nm and a local exponent of $-1.50$. A cube surrounded uniformly by 10 eV, which the program does not treat, has about 2.75 eV and $-1.44$.

## Numerical check

```python
"""
Result under test: one electron in a hard-wall cube of edge L has lowest
excitation energy  gap = 3 h^2 / (8 m L^2),  an inverse-square trend.
Also tested: the dipole element of that excitation, the same trend in a
sphere, and the weaker trend in a separable potential: one well with walls
of height V0 along each axis, hence higher walls beyond edges and corners.
Symbols: h Planck constant, m electron mass, L cube edge, R sphere radius,
k wave number, k0 = sqrt(2 m V0)/hbar, delta = 1/k0 leakage length.
Lengths are in nm and energies in eV unless a label says otherwise.
"""
import numpy as np
from scipy.constants import h, hbar, m_e, e, c
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

KIN = hbar**2 / (2 * m_e) / e * 1e18      # hbar^2/(2m) in eV nm^2


def cube_gap(L):
    return 3 * h**2 / (8 * m_e * (L * 1e-9)**2) / e


def log_slope(E_a, E_b, L_a, L_b):
    return np.log(E_b / E_a) / np.log(L_b / L_a)


def cube_numeric(L, step):
    """Seven lowest states of the cube on a grid of fixed spacing."""
    n = round(L / step) - 1
    T = diags([-np.ones(n - 1), 2 * np.ones(n), -np.ones(n - 1)],
              [-1, 0, 1]) * (KIN / step**2)
    I = identity(n)
    H = (kron(kron(T, I), I) + kron(kron(I, T), I)
         + kron(kron(I, I), T)).tocsc()
    start = np.random.default_rng(1).normal(size=n**3)
    values, vectors = eigsh(H, k=7, sigma=0, v0=start)
    order = np.argsort(values)
    x = np.repeat(step * np.arange(1, n + 1), n * n)
    return values[order], vectors[:, order], x


def sphere_numeric(R, ell, points):
    """Two lowest radial levels for angular momentum ell."""
    step = R / points
    r = step * np.arange(1, points)
    diagonal = KIN * (2 / step**2 + ell * (ell + 1) / r**2)
    off = -KIN / step**2 * np.ones(points - 2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 1))


def well_numeric(L, V0, step=0.002, margin=1.0):
    """Two lowest levels of a finite well; walls lie between grid points."""
    inside, outside = round(L / step), round(margin / step)
    V = np.concatenate([V0 * np.ones(outside), np.zeros(inside),
                        V0 * np.ones(outside)])
    off = -KIN / step**2 * np.ones(len(V) - 1)
    return eigh_tridiagonal(V + 2 * KIN / step**2, off, eigvals_only=True,
                            select='i', select_range=(0, 1))


def well_levels(L, V0):
    """Two lowest levels from the wall-matching condition."""
    k0 = np.sqrt(V0 / KIN)
    roots = [brentq(lambda k: k * L - n * np.pi + 2 * np.arcsin(k / k0),
                    0, k0, xtol=1e-13) for n in (1, 2)]
    return KIN * np.array(roots)**2


def well_gap(L, V0):
    levels = well_levels(L, V0)
    return levels[1] - levels[0]


def leaky_gap(L, V0):
    return cube_gap(L + 2 * np.sqrt(KIN / V0))


lengths = [0.40, 0.50, 0.60]
L0 = 0.50

# Cube: direct diagonalization; a coarse 0.025 nm grid costs up to 2 percent
numeric_gaps = []
for L in lengths:
    values, vectors, x = cube_numeric(L, 0.025)
    gap = values[1] - values[0]
    numeric_gaps.append(gap)
    assert abs(gap / cube_gap(L) - 1) < 0.02
    assert values[3] - values[1] < 1e-6 * values[1]      # threefold level
    assert values[4] - values[3] > 0.1 * values[1]       # and no more
    elements = vectors[:, 0] @ (x[:, None] * vectors[:, 1:])
    dipole = np.sqrt(np.sum(elements[:3]**2))
    assert abs(dipole / (16 * L / (9 * np.pi**2)) - 1) < 0.01
    assert np.max(np.abs(elements[3:])) < 1e-6 * L       # next level is dark
    if L == L0:
        dipole_L0 = dipole
numeric_slope = log_slope(numeric_gaps[0], numeric_gaps[2], 0.40, 0.60)
assert abs(numeric_slope + 2) < 0.03                     # same grid error

# Small-change rule against the full change
dL = 0.01
full_change = cube_gap(L0 + dL) - cube_gap(L0)
linear_change = -2 * dL / L0 * cube_gap(L0)
assert abs(linear_change / full_change - 1) < 0.05

# Sphere: first root of tan x = x against radial diagonalization
x1 = brentq(lambda x: np.sin(x) - x * np.cos(x), 4.0, 4.7)
sphere_gaps = []
for R, points in ((0.24, 240), (0.36, 360)):             # fixed spacing
    s, p, d = [sphere_numeric(R, ell, points) for ell in (0, 1, 2)]
    assert s[0] < p[0] < min(s[1], d[0])
    sphere_gaps.append(p[0] - s[0])
    assert abs(sphere_gaps[-1] / (KIN * (x1**2 - np.pi**2) / R**2) - 1) < 2e-3
sphere_slope = log_slope(sphere_gaps[0], sphere_gaps[1], 0.24, 0.36)
assert abs(sphere_slope + 2) < 2e-3
R0 = L0 * (3 / (4 * np.pi))**(1 / 3)
sphere_gap = KIN * (x1**2 - np.pi**2) / R0**2

# Finite walls: matching condition against diagonalization
V0 = 10.0
delta = np.sqrt(KIN / V0)
for L in lengths:
    assert np.allclose(well_levels(L, V0), well_numeric(L, V0), rtol=1e-3)
well_slope = log_slope(well_gap(0.40, V0), well_gap(0.60, V0), 0.40, 0.60)
assert -2 < well_slope < -1
assert abs(leaky_gap(L0, V0) / well_gap(L0, V0) - 1) < 0.08


def local_slope(L, height):
    a, b = 0.999 * L, 1.001 * L
    return log_slope(well_gap(a, height), well_gap(b, height), a, b)


def leaky_slope(L, height):
    return -2 * L / (L + 2 * np.sqrt(KIN / height))


# For high walls the longer-box picture must become accurate,
# with an error falling as the cube of the leakage length
assert abs(local_slope(L0, 1000) - leaky_slope(L0, 1000)) < 1e-3
errors = [leaky_gap(L0, v) / well_gap(L0, v) - 1 for v in (1000, 16000)]
assert 55 < errors[0] / errors[1] < 68

print(f"Planck constant h = {h:.5e} J s")
print(f"electron mass m = {m_e:.5e} kg")
print(f"speed of light c = {c:.5e} m/s")
print(f"elementary charge e = {e:.5e} C")
print(f"h^2/(8m) = {h**2 / (8 * m_e):.4e} J m^2")
print(f"h^2/(8m) = {h**2 / (8 * m_e) / e * 1e18:.4f} eV nm^2")
print("Hard-wall cube, formula and grid diagonalization:")
for L, gap in zip(lengths, numeric_gaps):
    print(f"L = {L:.2f} nm: formula {cube_gap(L):.3f} eV, grid {gap:.3f} eV")
print(f"grid exponent, 0.40 to 0.60 nm = {numeric_slope:.3f}")
print(f"gap at L = 0.50 nm = {cube_gap(L0) * e:.3e} J")
print(f"ground energy at L = 0.50 nm = {cube_gap(L0):.3f} eV")
print(f"first excited energy at L = 0.50 nm = {2 * cube_gap(L0):.3f} eV")
print(f"wavelength at L = 0.50 nm = {h * c / (cube_gap(L0) * e) * 1e9:.1f} nm")
print(f"dipole length at L = 0.50 nm, from grid = {dipole_L0:.4f} nm")
print(f"length increase = {dL:.2f} nm, relative = {100 * dL / L0:.1f} %")
print(f"full energy change = {full_change:.4f} eV")
print(f"full relative change = {100 * full_change / cube_gap(L0):.2f} %")
print(f"small-change estimate = {linear_change:.4f} eV")
print("Sphere with the volume of the 0.50 nm cube:")
print(f"first positive root of tan x = x: {x1:.4f}")
print(f"radius = {R0:.4f} nm")
print(f"gap = {sphere_gap:.3f} eV")
print(f"sphere gap / cube gap = {sphere_gap / cube_gap(L0):.3f}")
print(f"sphere grid exponent, R 0.24 to 0.36 nm = {sphere_slope:.4f}")
print(f"Finite walls, separable potential, V0 = {V0:.1f} eV:")
print(f"leakage length delta = {delta:.4f} nm")
for L in lengths:
    low, high = well_levels(L, V0)
    print(f"L = {L:.2f} nm: E1 {low:.3f}, E2 {high:.3f}, "
          f"gap {high - low:.3f} eV")
print(f"exponent, 0.40 to 0.60 nm = {well_slope:.3f}")
print(f"local exponent at 0.50 nm = {local_slope(L0, V0):.3f}")
print(f"longer-box gap at 0.50 nm = {leaky_gap(L0, V0):.3f} eV")
print(f"longer-box exponent at 0.50 nm = {leaky_slope(L0, V0):.3f}")
print(f"local exponent at 0.50 nm, V0 = 1000 eV: {local_slope(L0, 1000):.3f}")
print("done: every assertion held")
```

Printed output:

```
Planck constant h = 6.62607e-34 J s
electron mass m = 9.10938e-31 kg
speed of light c = 2.99792e+08 m/s
elementary charge e = 1.60218e-19 C
h^2/(8m) = 6.0247e-38 J m^2
h^2/(8m) = 0.3760 eV nm^2
Hard-wall cube, formula and grid diagonalization:
L = 0.40 nm: formula 7.051 eV, grid 6.938 eV
L = 0.50 nm: formula 4.512 eV, grid 4.466 eV
L = 0.60 nm: formula 3.134 eV, grid 3.111 eV
grid exponent, 0.40 to 0.60 nm = -1.978
gap at L = 0.50 nm = 7.230e-19 J
ground energy at L = 0.50 nm = 4.512 eV
first excited energy at L = 0.50 nm = 9.025 eV
wavelength at L = 0.50 nm = 274.8 nm
dipole length at L = 0.50 nm, from grid = 0.0901 nm
length increase = 0.01 nm, relative = 2.0 %
full energy change = -0.1752 eV
full relative change = -3.88 %
small-change estimate = -0.1805 eV
Sphere with the volume of the 0.50 nm cube:
first positive root of tan x = x: 4.4934
radius = 0.3102 nm
gap = 4.087 eV
sphere gap / cube gap = 0.906
sphere grid exponent, R 0.24 to 0.36 nm = -2.0000
Finite walls, separable potential, V0 = 10.0 eV:
leakage length delta = 0.0617 nm
L = 0.40 nm: E1 1.357, E2 5.199, gap 3.842 eV
L = 0.50 nm: E1 0.961, E2 3.755, gap 2.794 eV
L = 0.60 nm: E1 0.715, E2 2.821, gap 2.106 eV
exponent, 0.40 to 0.60 nm = -1.483
local exponent at 0.50 nm = -1.502
longer-box gap at 0.50 nm = 2.902 eV
longer-box exponent at 0.50 nm = -1.604
local exponent at 0.50 nm, V0 = 1000 eV: -1.952
done: every assertion held
```
